**Leakage Q of a half-wave plate on quarter-wave SiO₂/W pairs**

For $N\ge1$ pairs the program tests $Q_N\approx\frac{\pi Z_p}{2Z_s}r^{2N}\left[1+\frac{Z_1}{2Z_p}\frac{1-r^{-2N}}{1-1/r}\right]$. Here $Z_p,Z_1,Z_2,Z_s$ are the longitudinal impedances of AlN, SiO₂, W and Si, and $r=Z_2/Z_1$. It asserts that this energy formula, the bare-plate formula and the factor for an extra bottom oxide agree with complex resonance frequencies of the full stack. It also asserts the energy shares by making one material lossy at a time, the detuned gain by transmission through long mirrors, and the stop-band edge by eigenvalues of one pair. The output shows a gain of 77.9 for the first pair and 58.5, 58.3 and 58.3 for the next three, against $r^2=58.3$. With the chosen material losses, the third pair raises the total Q by a factor of just 1.18. The same mirror transmits at least 0.69 of the incident shear power for one to twelve pairs; the resulting shear-limited Q is only a rough estimate. It rests on an assumed 1 % energy share and on dividing by the transmission T, which is valid only for a small loss per round trip. Here T is 0.91 for two pairs and 0.77 for three, and for a freely decaying wave the rule overestimates Q about two- to threefold.

## Program and output

```python
"""
Result under test: leakage Q of a half-wave plate on N quarter-wave pairs,
  Q_N = pi Zp/(2 Zs) r^(2N) [1 + (Z1/2Zp)(1-r^(-2N))/(1-1/r)],  r = Z2/Z1,
so that each pair after the first multiplies Q by nearly r^2.
Zp, Z1, Z2, Zs: acoustic impedances (density times velocity) of the AlN
plate, SiO2, W and the Si substrate, in MRayl = 1e6 kg/(m^2 s).
Time factor exp(+i w t).  x = frequency / mirror centre frequency.
A layer is (impedance, phase thickness at x = 1, inverse material Q).
Layers are listed from the free top surface down to the substrate.
"""
import numpy as np
import mpmath as mp
from scipy.optimize import brentq

mp.mp.dps = 30
PI = mp.pi

# Rough typical data: density kg/m^3, longitudinal and shear velocity m/s
DATA = {"AlN": (3260, 11340, 6070), "SiO2": (2200, 5960, 3760),
        "W": (19250, 5200, 2890), "Si": (2330, 8430, 5840)}
f0 = 2.0e9
ZL = {m: d[0] * d[1] / 1e6 for m, d in DATA.items()}
ZS = {m: d[0] * d[2] / 1e6 for m, d in DATA.items()}
Zp, Z1, Z2, Zs = ZL["AlN"], ZL["SiO2"], ZL["W"], ZL["Si"]
r = Z2 / Z1


def propagate(layers, x, v, F):
    """Carry velocity v and force per area F from the bottom to the top."""
    for Z, phase, inv_q in reversed(layers):
        s = mp.sqrt(1 + 1j * mp.mpf(inv_q))
        Zc, th = Z * s, phase * x / s
        c, sn = mp.cos(th), mp.sin(th)
        v, F = v * c + 1j * F * sn / Zc, F * c + 1j * Zc * v * sn
    return v, F


def mirror(n, q1=0, q2=0):
    return [(Z1, PI / 2, q1), (Z2, PI / 2, q2)] * n


def resonance(layers, q_guess):
    """Complex x at which the top surface is free of stress."""
    def top_force(x):
        return propagate(layers, x, mp.mpf(1), mp.mpf(Zs))[1]
    a = 1 + 0.5j / mp.mpf(q_guess)
    b = 1 + 0.55j / mp.mpf(q_guess)
    return mp.findroot(top_force, (a, b))


def quality(x):
    return float(mp.re(x) / (2 * mp.im(x)))


def q_formula(n):
    stored = 1 + Z1 / (2 * Zp) * (1 - r**(-2 * n)) / (1 - 1 / r)
    return float(PI) * Zp / (2 * Zs) * r**(2 * n) * stored


def transmission(layers, x, Z_in_medium, Z_out_medium):
    v, F = propagate(layers, x, mp.mpf(1), mp.mpf(Z_out_medium))
    Z = F / v
    return float(4 * Z_in_medium * mp.re(Z) / abs(Z + Z_in_medium)**2)


plate = [(Zp, PI, 0)]

# Leakage Q from the complex resonance frequency, against the formulas
Q = [quality(resonance(plate + mirror(n), q_formula(n))) for n in range(5)]
Q_bare = float(PI / (2 * mp.atanh(Zs / Zp)))
assert abs(Q[0] / Q_bare - 1) < 1e-10
for n in range(1, 5):
    # neglected terms are of relative order r^(-2n)
    assert abs(Q[n] / q_formula(n) - 1) < 0.2 * r**(-2 * n)
gain = [Q[n + 1] / Q[n] for n in range(4)]
assert gain[0] > 1.1 * r**2
assert all(abs(g / r**2 - 1) < 0.01 for g in gain[1:])

# Extra oxide layer between the last tungsten layer and the substrate
extra = (Zs / Z1)**2
stack_extra = plate + mirror(2) + [(Z1, PI / 2, 0)]
Q_extra = quality(resonance(stack_extra, Q[2] * extra))
assert abs(Q_extra / Q[2] / extra - 1) < 0.01


# Gain per pair away from the mirror centre, against long stacks
def detuned_gain(x):
    th = np.pi * x / 2
    ch = 0.5 * (r + 1 / r) * np.sin(th)**2 - np.cos(th)**2
    return float(np.exp(2 * np.arccosh(ch)))


kt2 = 0.065
phi = brentq(lambda p: p / np.tan(p) - kt2, 1.0, 1.5707)
x_series = phi / (np.pi / 2)
for x in (x_series, 0.7):
    direct = (transmission(mirror(6), x, Zp, Zs)
              / transmission(mirror(7), x, Zp, Zs))
    assert abs(direct / detuned_gain(x) - 1) < 1e-5

# Stop-band edge from eigenvalues of the matrix of one pair
half_width = 2 / np.pi * np.arcsin((r - 1) / (r + 1))


def spectral_radius(x):
    cols = [propagate(mirror(1), x, *s) for s in ((1, 0), (0, 1))]
    M = np.array([[complex(c[i]) for c in cols] for i in (0, 1)])
    return max(abs(np.linalg.eigvals(M)))


assert spectral_radius(1 - 0.999 * half_width) > 1.01
assert abs(spectral_radius(1 - 1.001 * half_width) - 1) < 1e-6

# Energy shares, each tested by making one material lossy at a time
b1 = Z1 / (2 * Zp) / (1 - r**-2)
b2 = b1 / r
share = np.array([1, b1, b2]) / (1 + b1 + b2)
for i in range(3):
    q = [0, 0, 0]
    q[i] = 1e-3
    lossy = [(Zp, PI, q[0])] + mirror(3, q[1], q[2])
    added = 1 / quality(resonance(lossy, 1000 / share[i])) - 1 / Q[3]
    assert abs(added / (share[i] * 1e-3) - 1) < 0.01

# Total Q with chosen round material Q values
Qm = np.array([3000.0, 1000.0, 1000.0])
Q_mat = 1 / np.sum(share / Qm)
Q_tot = []
for n in range(1, 5):
    expected = 1 / (1 / Q[n] + 1 / Q_mat)
    lossy = [(Zp, PI, 1 / Qm[0])] + mirror(n, 1 / Qm[1], 1 / Qm[2])
    Q_tot.append(quality(resonance(lossy, expected)))
    assert abs(Q_tot[-1] / expected - 1) < 0.01

# Shear waves in the same layers
ph1 = PI / 2 * DATA["SiO2"][1] / DATA["SiO2"][2]
ph2 = PI / 2 * DATA["W"][1] / DATA["W"][2]
shear_pair = [(ZS["SiO2"], ph1, 0), (ZS["W"], ph2, 0)]
rs = ZS["W"] / ZS["SiO2"]
bloch = float(mp.cos(ph1) * mp.cos(ph2)
              - 0.5 * (rs + 1 / rs) * mp.sin(ph1) * mp.sin(ph2))
T_shear = [transmission(shear_pair * n, 1, ZS["AlN"], ZS["Si"])
           for n in range(1, 13)]
assert abs(bloch) < 1 and min(T_shear) > 0.1
shear_share = 0.01
round_trip = 2 * np.pi * DATA["AlN"][1] / DATA["AlN"][2]
Q_shear = [round_trip / t for t in T_shear]

# Molybdenum electrodes on both faces, plate thinned to keep the frequency
rho_e, v_e, d_e = 10200, 6250, 150e-9
Ze = rho_e * v_e / 1e6
th_e = 2 * np.pi * f0 * d_e / v_e
ph_plate = 2 * np.arctan(Zp / (Ze * np.tan(th_e)))
electrode = [(Ze, th_e, 0)]
body = electrode + [(Zp, ph_plate, 0)] + electrode
x_el = [resonance(body + mirror(n), Q[n]) for n in (2, 3)]
Q_el = [quality(x) for x in x_el]
assert all(abs(mp.re(x) - 1) < 1e-3 for x in x_el)
assert abs(Q_el[1] / Q_el[0] / r**2 - 1) < 0.01

print(f"Centre frequency: {f0/1e9:.2f} GHz")
for m, (rho, vl, vs) in DATA.items():
    print(f"{m}: density {rho} kg/m^3, v_long {vl} m/s, "
          f"v_shear {vs} m/s, Z_long {ZL[m]:.2f} MRayl")
print(f"AlN half-wave thickness: {DATA['AlN'][1]/(2*f0)*1e9:.0f} nm")
for m in ("SiO2", "W"):
    print(f"{m} quarter-wave thickness: {DATA[m][1]/(4*f0)*1e9:.0f} nm")
print(f"Impedance ratio r: {r:.3f};  r^2: {r*r:.2f}")
print(f"r^2 for W impedance -5 % / +5 %: "
      f"{(0.95*r)**2:.1f} / {(1.05*r)**2:.1f}")
for n in range(5):
    print(f"N={n}: input impedance {Zs*r**(-2*n):.3e} MRayl, "
          f"leakage Q (complex root) {Q[n]:.5g}")
for n in range(1, 5):
    print(f"N={n}: leakage Q from energy formula {q_formula(n):.5g}")
for n in range(4):
    print(f"Leakage Q gain, N={n} to {n+1}: {gain[n]:.2f}")
print(f"Mirror/plate stored energy, many pairs: {b1+b2:.4f}")
print(f"Extra bottom oxide, N=2: Q {Q_extra:.5g}, "
      f"factor {Q_extra/Q[2]:.3f}, formula {extra:.3f}")
print(f"Assumed kt^2: {kt2:.3f}; series/parallel frequency {x_series:.4f}")
print(f"Gain per pair at series resonance: {detuned_gain(x_series):.2f}")
print(f"Gain per pair at 0.7 of centre frequency: {detuned_gain(0.7):.2f}")
print(f"Stop-band half-width / centre frequency: {half_width:.3f}")
print(f"Mo electrodes: {d_e*1e9:.0f} nm each, density {rho_e} kg/m^3, "
      f"v_long {v_e} m/s")
print(f"AlN thickness with electrodes: "
      f"{ph_plate*DATA['AlN'][1]/(2*np.pi*f0)*1e9:.0f} nm")
print(f"With electrodes: Q(N=2) {Q_el[0]:.5g}, Q(N=3) {Q_el[1]:.5g}, "
      f"gain {Q_el[1]/Q_el[0]:.2f}")
print("Chosen material Q (AlN, SiO2, W): "
      + ", ".join(f"{q:.0f}" for q in Qm))
print("Energy shares (AlN, SiO2, W): "
      + ", ".join(f"{s:.4f}" for s in share))
print(f"Material-loss limit of Q: {Q_mat:.0f}")
for n in range(1, 5):
    print(f"N={n}: Q with leakage and material loss {Q_tot[n-1]:.0f}")
print(f"Q gain N=2 to 3 with material loss: {Q_tot[2]/Q_tot[1]:.3f}")
print(f"Shear Bloch cosine of one pair: {bloch:.3f}")
print("Shear power transmission, N=1..4: "
      + ", ".join(f"{t:.3f}" for t in T_shear[:4]))
print(f"Smallest shear transmission, N=1..12: {min(T_shear):.3f}")
print(f"Assumed shear energy share: {shear_share:.3f}")
for n in (2, 3):
    limit = Q_shear[n - 1] / shear_share
    total = 1 / (1 / Q_tot[n - 1] + 1 / limit)
    print(f"N={n}: shear-limited Q by small-T rule {limit:.0f}, "
          f"total Q estimate {total:.0f}")
print("verified")
```

Output:

```
Centre frequency: 2.00 GHz
AlN: density 3260 kg/m^3, v_long 11340 m/s, v_shear 6070 m/s, Z_long 36.97 MRayl
SiO2: density 2200 kg/m^3, v_long 5960 m/s, v_shear 3760 m/s, Z_long 13.11 MRayl
W: density 19250 kg/m^3, v_long 5200 m/s, v_shear 2890 m/s, Z_long 100.10 MRayl
Si: density 2330 kg/m^3, v_long 8430 m/s, v_shear 5840 m/s, Z_long 19.64 MRayl
AlN half-wave thickness: 2835 nm
SiO2 quarter-wave thickness: 745 nm
W quarter-wave thickness: 650 nm
Impedance ratio r: 7.634;  r^2: 58.28
r^2 for W impedance -5 % / +5 %: 52.6 / 64.3
N=0: input impedance 1.964e+01 MRayl, leakage Q (complex root) 2.6535
N=1: input impedance 3.370e-01 MRayl, leakage Q (complex root) 206.69
N=2: input impedance 5.783e-03 MRayl, leakage Q (complex root) 12091
N=3: input impedance 9.922e-05 MRayl, leakage Q (complex root) 7.0471e+05
N=4: input impedance 1.702e-06 MRayl, leakage Q (complex root) 4.1071e+07
N=1: leakage Q from energy formula 206.86
N=2: leakage Q from energy formula 12091
N=3: leakage Q from energy formula 7.0471e+05
N=4: leakage Q from energy formula 4.1071e+07
Leakage Q gain, N=0 to 1: 77.90
Leakage Q gain, N=1 to 2: 58.50
Leakage Q gain, N=2 to 3: 58.29
Leakage Q gain, N=3 to 4: 58.28
Mirror/plate stored energy, many pairs: 0.2041
Extra bottom oxide, N=2: Q 27133, factor 2.244, formula 2.244
Assumed kt^2: 0.065; series/parallel frequency 0.9729
Gain per pair at series resonance: 58.01
Gain per pair at 0.7 of centre frequency: 31.06
Stop-band half-width / centre frequency: 0.558
Mo electrodes: 150 nm each, density 10200 kg/m^3, v_long 6250 m/s
AlN thickness with electrodes: 1946 nm
With electrodes: Q(N=2) 13468, Q(N=3) 7.8501e+05, gain 58.28
Chosen material Q (AlN, SiO2, W): 3000, 1000, 1000
Energy shares (AlN, SiO2, W): 0.8305, 0.1499, 0.0196
Material-loss limit of Q: 2241
N=1: Q with leakage and material loss 189
N=2: Q with leakage and material loss 1890
N=3: Q with leakage and material loss 2233
N=4: Q with leakage and material loss 2240
Q gain N=2 to 3 with material loss: 1.181
Shear Bloch cosine of one pair: 0.109
Shear power transmission, N=1..4: 0.729, 0.906, 0.774, 0.838
Smallest shear transmission, N=1..12: 0.696
Assumed shear energy share: 0.010
N=2: shear-limited Q by small-T rule 1295, total Q estimate 769
N=3: shear-limited Q by small-T rule 1516, total Q estimate 903
verified
```
